# Hard-rod thermodynamic factor from window fluctuations in a closed simulation: verification in Python

```python
# Result under test: the thermodynamic factor of the hard-rod fluid,
#   Gamma = d(mu/kT)/d ln(rho) = 1/(1 - rho*sigma)^2,
# follows from number fluctuations in windows of length L.  With
#   y(L) = Var(N_L)/<N_L>,
# an infinite reservoir gives y = 1/Gamma + B/(rho L) + exponentially small,
# and a closed periodic box of length Lb gives y = A (1 - L/Lb) + C/L,
# where A = (1/Gamma) (1 + sigma (2 - 3 eta)/Lb + ...), eta = rho*sigma.
# Lengths are in units of the rod length sigma.
import numpy as np
import mpmath as mp
from scipy.special import gammainc, betainc, lambertw

sigma = 1.0


def surface_constant(eta):
    """Constant B in Var(N_L) = rho L (1-eta)^2 + B."""
    return eta**2 * (6 - 8 * eta + 3 * eta**2) / 6


def variance_infinite(L, rho):
    """Exact window variance from the sum over k-th neighbour distances."""
    lam = rho / (1 - rho * sigma)
    k = np.arange(1, int(np.ceil(L / sigma)) + 1)
    free = L - k * sigma
    k, free = k[free > 0], free[free > 0]
    mean_excess = (free * gammainc(k, lam * free)
                   - k / lam * gammainc(k + 1, lam * free))
    return 2 * rho * mean_excess.sum() + rho * L - (rho * L)**2


def variance_ring(L, n_rods, box):
    """Exact window variance for a closed ring with n_rods rods."""
    rho = n_rods / box
    free_total = box - n_rods * sigma
    k = np.arange(1, n_rods)
    free = L - k * sigma
    k, free = k[free > 0], free[free > 0]
    c = np.clip(free / free_total, 0, 1)
    mean_excess = (free * betainc(k, n_rods - k, c)
                   - free_total * k / n_rods * betainc(k + 1, n_rods - k, c))
    return 2 * rho * mean_excess.sum() + rho * L - (rho * L)**2


def pole(j, rho):
    lam = rho / (1 - rho * sigma)
    z = lam * sigma * np.exp(lam * sigma)
    return lambertw(z, j) / sigma - lam


def pole_remainder(L, rho, n_poles=60):
    """Oscillating, decaying part of the infinite-reservoir variance."""
    lam = rho / (1 - rho * sigma)
    total = 0.0
    for j in range(1, n_poles + 1):
        s = pole(j, rho)
        total += 2 * (np.exp(s * L) / (s**2 * (sigma + 1 / (lam + s)))).real
    return 2 * rho * total


def line_fit(x, y):
    """Least-squares intercept and slope; y may have several columns."""
    return np.linalg.pinv(np.column_stack([np.ones_like(x), x])) @ y


def closed_box_fit(L, y, box):
    factor = 1 - L / box
    scaled = (y.T / factor).T
    return line_fit(1 / (L * factor), scaled)


# ---- thermodynamic factor from the configurational partition function ----
mp.mp.dps = 40
n_big = 100000


def free_energy(n, box):
    return -(mp.log(box) + (n - 1) * mp.log(box - n) - mp.loggamma(n + 1))


gamma_partition = {}
for eta in (0.2, 0.5, 0.8):
    box_big = mp.mpf(n_big) / mp.mpf(eta)
    second = (free_energy(n_big + 1, box_big) - 2 * free_energy(n_big, box_big)
              + free_energy(n_big - 1, box_big))
    gamma_partition[eta] = float(n_big * second)
    assert abs(gamma_partition[eta] * (1 - eta)**2 - 1) < 1e-3

# ---- linear law and its remainder against explicit neighbour sums ----
for eta in (0.2, 0.5, 0.8):
    rho = eta / sigma
    L = 40.0
    linear = rho * L * (1 - eta)**2 + surface_constant(eta)
    assert abs(variance_infinite(L, rho) - linear) < 1e-7
    for L in (3.3, 5.0):
        linear = rho * L * (1 - eta)**2 + surface_constant(eta)
        rest = variance_infinite(L, rho) - linear
        assert abs(rest - pole_remainder(L, rho)) < 1e-8

# ---- closed ring: form of the law and shift of the intercept ----
long_windows = np.array([30.0, 50.0, 80.0, 120.0])
shift_found = {}
for eta in (0.2, 0.5, 0.8):
    box_test = 400.0
    n_test = int(round(eta * box_test))
    y = np.array([variance_ring(L, n_test, box_test) / (eta * L)
                  for L in long_windows])
    A, C = closed_box_fit(long_windows, y, box_test)
    model = A * (1 - long_windows / box_test) + C / long_windows
    assert np.max(np.abs(model - y)) < 1e-6
    shift_found[eta] = (A / (1 - eta)**2 - 1) * box_test
    assert abs(shift_found[eta] - sigma * (2 - 3 * eta)) < 0.05

# ---- worked example: Monte Carlo using only the no-overlap rule ----
n_rods, box, replicas = 100, 200.0, 300
rho = n_rods / box
eta = rho * sigma
windows = np.array([5, 6, 8, 10, 14, 20, 30])
n_equil, n_prod, stride = 3000, 9000, 15

# relaxation of the mean displacement: diagonalize the averaged sweep
half_even, half_odd = np.eye(n_rods), np.eye(n_rods)
for i in range(n_rods):
    half = half_even if i % 2 == 0 else half_odd
    half[i] = 0
    half[i, (i - 1) % n_rods] = half[i, (i + 1) % n_rods] = 0.5
spectrum = np.sort(np.abs(np.linalg.eigvals(half_odd @ half_even)))[::-1]
relax_factor = np.cos(2 * np.pi / n_rods)**2
assert abs(spectrum[0] - 1) < 1e-6
assert abs(spectrum[1] - relax_factor) < 1e-6
relax_sweeps = -1 / np.log(relax_factor)
assert n_equil > 10 * relax_sweeps

rng = np.random.default_rng(20240)
start = np.arange(n_rods)[:, None] * (box / n_rods) + box * rng.random(replicas)
even, odd = start[0::2].copy(), start[1::2].copy()
n_bins = int(box)                       # bins one rod length wide
offset = np.arange(replicas) * n_bins
square_sum = np.zeros((len(windows), replicas))
n_samples = 0
for sweep in range(1, n_equil + n_prod + 1):
    left = np.concatenate([odd[-1:] - box, odd[:-1]])
    even = left + sigma + rng.random(even.shape) * (odd - left - 2 * sigma)
    right = np.concatenate([even[1:], even[:1] + box])
    odd = even + sigma + rng.random(odd.shape) * (right - even - 2 * sigma)
    if sweep > n_equil and sweep % stride == 0:
        cells = np.floor(np.concatenate([even, odd])).astype(np.int64) % n_bins
        occupancy = np.bincount((cells + offset).ravel(),
                                minlength=replicas * n_bins)
        occupancy = occupancy.reshape(replicas, n_bins).astype(float)
        wrapped = np.concatenate([np.zeros((replicas, 1)), occupancy,
                                  occupancy[:, :windows[-1]]], axis=1)
        running = np.cumsum(wrapped, axis=1)
        for w, L in enumerate(windows):
            count = running[:, L:L + n_bins] - running[:, :n_bins]
            square_sum[w] += np.einsum('ij,ij->i', count, count) / n_bins
        n_samples += 1
gaps = np.concatenate([odd - even, right - odd])
assert gaps.min() >= sigma - 1e-9       # no rods overlap

Lw = windows.astype(float)
mean_count = rho * Lw
y_rep = (square_sum / n_samples - mean_count[:, None]**2) / mean_count[:, None]
y_sim = y_rep.mean(axis=1)
y_err = y_rep.std(axis=1, ddof=1) / np.sqrt(replicas)
y_ring = np.array([variance_ring(L, n_rods, box) for L in Lw]) / mean_count
y_inf = np.array([variance_infinite(L, rho) for L in Lw]) / mean_count
assert np.all(np.abs(y_sim - y_ring) < 5 * y_err)

fit_rep = closed_box_fit(Lw, y_rep, box)
A_sim, C_sim = fit_rep.mean(axis=1)
A_err, C_err = fit_rep.std(axis=1, ddof=1) / np.sqrt(replicas)
plain_rep = line_fit(1 / Lw, y_rep)
P_sim = plain_rep[0].mean()
P_err = plain_rep[0].std(ddof=1) / np.sqrt(replicas)
A_ring, C_ring = closed_box_fit(Lw, y_ring, box)
P_ring = line_fit(1 / Lw, y_ring)[0]
A_inf, C_inf = line_fit(1 / Lw, y_inf)
target = (1 - eta)**2
assert A_err / A_sim < 0.02
assert abs(A_sim - A_ring) < 4 * A_err
assert abs(A_sim - target) < 4 * A_err + abs(A_ring - target)
assert abs(A_inf - target) < 1e-4       # open reservoir: plain fit works
assert abs(P_sim - target) > 5 * P_err  # closed box: plain fit is biased
assert abs(P_sim - P_ring) < 4 * P_err

print(f"rods in box: {n_rods}; box length: {box:.0f} sigma; eta = {eta:.2f}")
print(f"replicas: {replicas}; samples per replica: {n_samples}")
print(f"equilibration: {n_equil} sweeps; production: {n_prod} sweeps")
print(f"sampling interval: {stride} sweeps")
print(f"slowest relaxation time: {relax_sweeps:.1f} sweeps")
for e in (0.2, 0.5, 0.8):
    print(f"eta={e}: Gamma formula {1/(1-e)**2:.4f}, "
          f"partition function {gamma_partition[e]:.4f}")
    print(f"  B = {surface_constant(e):.5f}; decay length = "
          f"{-1/pole(1, e/sigma).real:.3f} sigma")
    print(f"  box shift coefficient: ring sum {shift_found[e]:.4f} sigma, "
          f"formula {2-3*e:.4f} sigma")
print("L/sigma | y simulation | std error | y closed ring | y infinite")
for w, L in enumerate(windows):
    print(f"{L:3d} | {y_sim[w]:.5f} | {y_err[w]:.5f} | "
          f"{y_ring[w]:.5f} | {y_inf[w]:.5f}")
print(f"pole remainder in y at L=5 sigma: "
      f"{pole_remainder(5.0, rho)/(rho*5):.2e}")
print(f"target inverse factor: {target:.5f}")
print(f"corrected fit, simulation: A = {A_sim:.5f} +- {A_err:.5f}")
print(f"corrected fit, simulation: C = {C_sim:.4f} +- {C_err:.4f} sigma")
print(f"corrected fit, exact ring: A = {A_ring:.5f}, C = {C_ring:.4f} sigma")
print(f"predicted A with box shift: {target*(1+sigma*(2-3*eta)/box):.5f}")
print(f"plain fit, infinite reservoir: A = {A_inf:.5f}, C = {C_inf:.4f} sigma")
print(f"predicted C = B/rho: {surface_constant(eta)/rho:.4f} sigma")
print(f"plain fit, simulation: intercept = {P_sim:.5f} +- {P_err:.5f}")
print(f"plain fit, exact ring: intercept = {P_ring:.5f}")
print(f"Gamma, corrected fit: {1/A_sim:.3f} +- {A_err/A_sim**2:.3f}")
print(f"Gamma, plain fit: {1/P_sim:.3f} +- {P_err/P_sim**2:.3f}")
print(f"Gamma, formula: {1/target:.3f}")
print("success")
```

Output:

```
rods in box: 100; box length: 200 sigma; eta = 0.50
replicas: 300; samples per replica: 600
equilibration: 3000 sweeps; production: 9000 sweeps
sampling interval: 15 sweeps
slowest relaxation time: 253.1 sweeps
eta=0.2: Gamma formula 1.5625, partition function 1.5625
  B = 0.03013; decay length = 0.335 sigma
  box shift coefficient: ring sum 1.4065 sigma, formula 1.4000 sigma
eta=0.5: Gamma formula 4.0000, partition function 4.0000
  B = 0.11458; decay length = 0.653 sigma
  box shift coefficient: ring sum 0.4994 sigma, formula 0.5000 sigma
eta=0.8: Gamma formula 25.0000, partition function 24.9998
  B = 0.16213; decay length = 2.148 sigma
  box shift coefficient: ring sum -0.4010 sigma, formula -0.4000 sigma
L/sigma | y simulation | std error | y closed ring | y infinite
  5 | 0.29010 | 0.00015 | 0.29027 | 0.29585
  6 | 0.28118 | 0.00018 | 0.28135 | 0.28820
  8 | 0.26908 | 0.00022 | 0.26928 | 0.27865
 10 | 0.26079 | 0.00027 | 0.26104 | 0.27292
 14 | 0.24910 | 0.00036 | 0.24947 | 0.26637
 20 | 0.23660 | 0.00049 | 0.23704 | 0.26146
 30 | 0.22015 | 0.00068 | 0.22068 | 0.25764
pole remainder in y at L=5 sigma: 1.36e-05
target inverse factor: 0.25000
corrected fit, simulation: A = 0.24999 +- 0.00075
corrected fit, simulation: C = 0.2321 +- 0.0036 sigma
corrected fit, exact ring: A = 0.25062, C = 0.2295 sigma
predicted A with box shift: 0.25062
plain fit, infinite reservoir: A = 0.25000, C = 0.2292 sigma
predicted C = B/rho: 0.2292 sigma
plain fit, simulation: intercept = 0.21613 +- 0.00064
plain fit, exact ring: intercept = 0.21667
Gamma, corrected fit: 4.000 +- 0.012
Gamma, plain fit: 4.627 +- 0.014
Gamma, formula: 4.000
success
```
